# The sign of isotropic A for ¹⁴N, ¹⁵N, ¹⁷O and ²⁹Si: test program

```python
"""
Result under test: for an electron spin S = 1/2 the isotropic hyperfine energy
A I.S has A = (2/3) mu0 g_e mu_B g_n mu_N rho(0), so that
sign A = sign g_n * sign rho(0), and an isotope change multiplies A by the
ratio of nuclear g factors (14N -> 15N: about -1.403).
Symbols: g_e > 0 electron g value (electron moment = -g_e mu_B S),
g_n nuclear g factor (nuclear moment = +g_n mu_N I), rho(0) signed spin density
at the nucleus, m_I nuclear and M_S electron magnetic quantum numbers.
Hamiltonian: g_e mu_B B S_z - g_n mu_N B I_z + A I.S
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

h, mu0 = const.h, const.mu_0
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]
a0 = const.physical_constants["Bohr radius"][0]
g_e = abs(const.physical_constants["electron g factor"][0])

# Inputs: nuclear spin I and magnetic moment in nuclear magnetons
nuclei = {"14N": (1.0, 0.4038), "15N": (0.5, -0.2832),
          "17O": (2.5, -1.894), "29Si": (0.5, -0.5553)}
g_n = {name: moment / spin for name, (spin, moment) in nuclei.items()}
rho_au = 0.13          # model spin density at the nucleus, a0^-3
frequency = 9.5e9      # model microwave frequency, Hz


def contact_formula(g_nuc, density_au):
    """Hyperfine constant A in joule from the derived formula."""
    return 2 / 3 * mu0 * g_e * mu_B * g_nuc * mu_N * density_au / a0**3


def field_at_nucleus(profile, magnetization):
    """Biot-Savart field at the origin of M(r) = magnetization*profile(r) z."""
    x, wx = np.polynomial.legendre.leggauss(80)
    r, wr = 10 * (x + 1), 10 * wx                 # radius in a0, 0 to 20
    c, wc = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(8) / 8
    R, C, P = np.meshgrid(r, c, phi, indexing="ij")
    weight = (wr[:, None, None] * wc[None, :, None]
              * np.full(8, 2 * np.pi / 8)[None, None, :] * R**2)
    s = np.sqrt(1 - C**2)
    unit = np.stack([s * np.cos(P), s * np.sin(P), C], axis=-1)
    step = 1e-4
    slope = (profile(R + step) - profile(R - step)) / (2 * step)
    current = np.cross(slope[..., None] * unit, [0.0, 0.0, magnetization])
    integrand = np.cross(current, -unit) / R[..., None]**2
    return mu0 / (4 * np.pi) * np.sum(weight[..., None] * integrand,
                                      axis=(0, 1, 2))


profiles = [lambda r: np.exp(-2 * r), lambda r: np.exp(-r**2)]


def contact_from_field(g_nuc, density_au, profile):
    """A in joule from the energy of the nuclear moment in the field."""
    m_s = 0.5
    magnetization = -g_e * mu_B * m_s * density_au / a0**3
    b_z = field_at_nucleus(profile, magnetization)[2]
    return -g_nuc * mu_N * b_z / m_s


# Contact constant, including its sign, for both signs of the density
A = {}
for name in nuclei:
    for density in (rho_au, -rho_au):
        for profile in profiles:
            direct = contact_from_field(g_n[name], density, profile)
            formula = contact_formula(g_n[name], density)
            assert abs(direct / formula - 1) < 1e-6
            assert np.sign(direct) == np.sign(g_n[name]) * np.sign(density)
    A[name] = contact_from_field(g_n[name], rho_au, profiles[0])
ratio = g_n["15N"] / g_n["14N"]
moment_ratio = nuclei["15N"][1] / nuclei["14N"][1]
assert abs(ratio + 1.403) < 5e-4
assert A["14N"] > 0 and all(A[k] < 0 for k in ("15N", "17O", "29Si"))


def spin_operators(j):
    m = np.arange(j, -j - 0.5, -1.0)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def labelled_states(field, a_joule, name):
    """Energies (Hz) and vectors ordered by dominant (M_S, m_I), high first."""
    spin = nuclei[name][0]
    sz, sp = spin_operators(0.5)
    iz, ip = spin_operators(spin)
    one_s, one_i = np.eye(2), np.eye(len(iz))
    flip = 0.5 * (np.kron(sp, ip.T) + np.kron(sp.T, ip))
    ham = (a_joule * (np.kron(sz, iz) + flip)
           + g_e * mu_B * field * np.kron(sz, one_i)
           - g_n[name] * mu_N * field * np.kron(one_s, iz)) / h
    energy, vectors = np.linalg.eigh(ham)
    order = np.argmax(np.abs(vectors), axis=1)
    assert len(set(order)) == len(order)
    return energy[order], vectors[:, order]


def resonance_fields(a_joule, name):
    """Resonance field in tesla for m_I = I, I-1, ..., -I."""
    n = int(round(2 * nuclei[name][0] + 1))

    def mismatch(field, k):
        energy = labelled_states(field, a_joule, name)[0]
        return energy[k] - energy[n + k] - frequency
    return np.array([brentq(mismatch, 0.30, 0.38, args=(k,))
                     for k in range(n)])


def line_shares(field, a_joule, name):
    """Share of each m_I-conserving line in the total S_x strength."""
    vectors = labelled_states(field, a_joule, name)[1]
    n = len(vectors) // 2
    sp = spin_operators(0.5)[1]
    sx = np.kron(0.5 * (sp + sp.T), np.eye(n))
    strength = (vectors.T @ sx @ vectors)**2
    total = np.sum(np.triu(strength, 1))
    return np.array([strength[k, n + k] for k in range(n)]) / total


centre = h * frequency / (g_e * mu_B)
lines, spacing, spread, shares = {}, {}, {}, {}
for name in ("14N", "15N"):
    spin = nuclei[name][0]
    lines[name] = resonance_fields(A[name], name)
    spread[name] = np.ptp(lines[name])
    spacing[name] = spread[name] / (2 * spin)
    assert abs(spacing[name] * g_e * mu_B / abs(A[name]) - 1) < 1e-4
    m_i = np.arange(spin, -spin - 0.5, -1.0)
    first_order = (h * frequency - A[name] * m_i) / (g_e * mu_B)
    # neglected second-order shifts are of size A^2/(h nu), below 0.01 mT here
    assert np.max(np.abs(lines[name] - first_order)) < 1e-5
    shares[name] = line_shares(centre, A[name], name)
    assert np.max(np.abs(shares[name] - 1 / (2 * spin + 1))) < 1e-3

# Conversion of the spectrum, and the reversed order of m_I
assert abs(spacing["15N"] / spacing["14N"] - abs(ratio)) < 2e-4
assert abs(spread["15N"] / spread["14N"] - abs(moment_ratio)) < 2e-4
assert np.argmin(lines["14N"]) == 0       # m_I = +1 at low field
assert np.argmin(lines["15N"]) == 1       # m_I = -1/2 at low field

# Line positions do not reveal the sign of A; only the labels change
reversed_lines = resonance_fields(-A["15N"], "15N")
position_change = np.max(np.abs(np.sort(reversed_lines)
                                - np.sort(lines["15N"])))
assert position_change < 1e-9
assert np.argmin(reversed_lines) == 0

# Exact I = 1/2 transition energies against diagonalization
x, n_z = g_e * mu_B * centre, g_n["15N"] * mu_N * centre
root = np.sqrt((x + n_z)**2 + A["15N"]**2)
exact = (x / 2 - n_z / 2 + root / 2
         + np.array([1, -1]) * A["15N"] / 2) / h
levels = labelled_states(centre, A["15N"], "15N")[0]
assert np.max(np.abs(levels[:2] - levels[2:] - exact)) < 1.0


def nuclear_splittings(a_joule):
    """15N splittings in Hz for M_S = +1/2 and M_S = -1/2."""
    e = labelled_states(centre, a_joule, "15N")[0]
    return np.array([abs(e[0] - e[1]), abs(e[2] - e[3])])


split_true = nuclear_splittings(A["15N"])
split_reversed = nuclear_splittings(-A["15N"])
for a_value, split in ((A["15N"], split_true), (-A["15N"], split_reversed)):
    simple = np.abs(a_value * np.array([0.5, -0.5]) - n_z) / h
    # the simple rule omits shifts of order A^2/(4 h nu), about 0.1 MHz
    assert np.max(np.abs(split - simple)) < 0.15e6
assert split_true[0] < split_true[1]
assert split_reversed[0] > split_reversed[1]

# Dipolar angular factors <3 n_k^2 - 1> for a p_z orbital
c, wc = np.polynomial.legendre.leggauss(10)
angle = 2 * np.pi * np.arange(8) / 8
C, P = np.meshgrid(c, angle, indexing="ij")
density = 3 * C**2 / (4 * np.pi) * wc[:, None] * 2 * np.pi / 8
along = np.sum(density * (3 * C**2 - 1))
across = np.sum(density * (3 * (1 - C**2) * np.cos(P)**2 - 1))
assert abs(along - 4 / 5) < 1e-12 and abs(across + 2 / 5) < 1e-12

print(f"g_e = {g_e:.6f}")
print(f"mu0 = {mu0:.6e} N/A^2")
print(f"mu_B = {mu_B:.6e} J/T")
print(f"mu_N = {mu_N:.6e} J/T")
print(f"h = {h:.6e} J s")
print(f"a0 = {a0:.6e} m")
print(f"input spin density = {rho_au:.2f} a0^-3")
print(f"input spin density = {rho_au / a0**3:.4e} m^-3")
print(f"input microwave frequency = {frequency / 1e9:.1f} GHz")
for name, (spin, moment) in nuclei.items():
    print(f"{name}: I = {spin:.1f}, moment = {moment:+.4f} mu_N, "
          f"g_n = {g_n[name]:+.4f}")
print(f"g_n ratio 15N/14N = {ratio:.4f}")
print(f"moment ratio 15N/14N = {moment_ratio:.4f}")
b_nucleus = field_at_nucleus(profiles[0], -g_e * mu_B * 0.5 * rho_au / a0**3)
print(f"contact field at nucleus, M_S=+1/2: {b_nucleus[2]:.3f} T")
print(f"A(14N) = {A['14N']:.4e} J")
for name in nuclei:
    sign = "positive" if A[name] > 0 else "negative"
    print(f"A({name})/h at rho > 0: {A[name] / h / 1e6:+.2f} MHz, {sign}")
for name in nuclei:
    value = contact_from_field(g_n[name], -rho_au, profiles[0])
    print(f"A({name})/h at rho < 0: {value / h / 1e6:+.2f} MHz")
print(f"centre field h nu/(g_e mu_B) = {centre * 1e3:.3f} mT")
for name in ("14N", "15N"):
    spin = nuclei[name][0]
    for k, field in enumerate(lines[name]):
        print(f"{name} line m_I = {spin - k:+.1f}: {field * 1e3:.3f} mT, "
              f"share {shares[name][k]:.3f}")
    print(f"{name} mean spacing = {spacing[name] * 1e3:.3f} mT")
    print(f"{name} total spread = {spread[name] * 1e3:.3f} mT")
print(f"spacing ratio 15N/14N = {spacing['15N'] / spacing['14N']:.4f}")
print(f"spread ratio 15N/14N = {spread['15N'] / spread['14N']:.4f}")
print("15N line shift on reversing A: below 1e-6 mT:",
      bool(position_change * 1e3 < 1e-6))
for label, split in (("A < 0", split_true), ("A > 0", split_reversed)):
    print(f"15N nuclear splitting, {label}, M_S=+1/2: {split[0]/1e6:.2f} MHz")
    print(f"15N nuclear splitting, {label}, M_S=-1/2: {split[1]/1e6:.2f} MHz")
print(f"p-orbital dipolar factor along axis = {along:+.3f}")
print(f"p-orbital dipolar factor across axis = {across:+.3f}")
print("done: every assertion held")
```

Output:

```
g_e = 2.002319
mu0 = 1.256637e-06 N/A^2
mu_B = 9.274010e-24 J/T
mu_N = 5.050784e-27 J/T
h = 6.626070e-34 J s
a0 = 5.291772e-11 m
input spin density = 0.13 a0^-3
input spin density = 8.7728e+29 m^-3
input microwave frequency = 9.5 GHz
14N: I = 1.0, moment = +0.4038 mu_N, g_n = +0.4038
15N: I = 0.5, moment = -0.2832 mu_N, g_n = -0.5664
17O: I = 2.5, moment = -1.8940 mu_N, g_n = -0.7576
29Si: I = 0.5, moment = -0.5553 mu_N, g_n = -1.1106
g_n ratio 15N/14N = -1.4027
moment ratio 15N/14N = -0.7013
contact field at nucleus, M_S=+1/2: -6.824 T
A(14N) = 2.7835e-26 J
A(14N)/h at rho > 0: +42.01 MHz, positive
A(15N)/h at rho > 0: -58.92 MHz, negative
A(17O)/h at rho > 0: -78.81 MHz, negative
A(29Si)/h at rho > 0: -115.54 MHz, negative
A(14N)/h at rho < 0: -42.01 MHz
A(15N)/h at rho < 0: +58.92 MHz
A(17O)/h at rho < 0: +78.81 MHz
A(29Si)/h at rho < 0: +115.54 MHz
centre field h nu/(g_e mu_B) = 338.984 mT
14N line m_I = +1.0: 337.481 mT, share 0.333
14N line m_I = +0.0: 338.977 mT, share 0.333
14N line m_I = -1.0: 340.479 mT, share 0.333
14N mean spacing = 1.499 mT
14N total spread = 2.998 mT
15N line m_I = +0.5: 340.032 mT, share 0.500
15N line m_I = -0.5: 337.929 mT, share 0.500
15N mean spacing = 2.103 mT
15N total spread = 2.103 mT
spacing ratio 15N/14N = 1.4027
spread ratio 15N/14N = 0.7013
15N line shift on reversing A: below 1e-6 mT: True
15N nuclear splitting, A < 0, M_S=+1/2: 28.09 MHz
15N nuclear splitting, A < 0, M_S=-1/2: 30.83 MHz
15N nuclear splitting, A > 0, M_S=+1/2: 30.83 MHz
15N nuclear splitting, A > 0, M_S=-1/2: 28.09 MHz
p-orbital dipolar factor along axis = +0.800
p-orbital dipolar factor across axis = -0.400
done: every assertion held
```
